# Steady Length of Anodic Nanotubes with an External Diffusion Layer, part 2

Anodic oxidation forms parallel tubes at their base at rate $g$ (length per time), while their mouths dissolve at constant rate $v$. Fluoride, with concentration $c$ and diffusivity $D$, diffuses from the bulk ($c_b$) through a stagnant layer of thickness $\delta$ to the mouth ($c_m$), then down the pore to the base, which uses all that arrives. The tube length is $L$ and the open-pore fraction $p$. Fluxes are per unit projected area, positive toward the base, unless stated otherwise. Per unit projected area and tube length, the base uses fluoride $s_b$ and the mouth $s_m$. Define $r=s_m/s_b$, $K=pDc_b/s_b$, $\lambda=p\delta$ and $K'=K-\lambda rv$.

The first derivation assumes straight concentration profiles at every moment (quasi-steady):

$$\frac{dL}{dt}=g-v=\frac{K'}{L+\lambda}-v.\tag{4}$$

For $v<v_c=K/[\lambda(1+r)]$ the length tends, with time constant $T=K'/v^2$, to

$$L_\infty=\frac{K}{v}-\lambda r-\lambda=\frac{K}{v}-\lambda(1+r).\tag{5}$$

For $v\ge v_c$ the tube vanishes.

The second derivation starts from the full moving-boundary problem, with the base at $x=0$, the mouth at $x=L(t)$ and liquid flow neglected:

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2}.\tag{10}$$

$$c(0,t)=0,\qquad pD\left.\frac{\partial c}{\partial x}\right|_{0}=s_bg,\qquad c(L+\delta,t)=c_b,\tag{11}$$

$$D\left.\frac{\partial c}{\partial x}\right|_{L^+}=pD\left.\frac{\partial c}{\partial x}\right|_{L^-}+s_mv.\tag{12}$$

Equation (12) omits a small sweeping term of order $c\,dL/dt$, which arises because the moving mouth changes the area accessible to the liquid. In the stationary state $g=v$, and the concentration budget

$$c_b=\frac{s_bv}{pD}\,L+\frac{(s_b+s_m)v}{D}\,\delta\tag{13}$$

again gives $L_\infty$.

The titania example has $p=0.40$, $D=1.0\times10^{-6}$ cm²/s $=3.6\times10^5$ μm²/h, $c_b=0.20$ mol/L, $\delta=30$ μm and $v=2.0$ μm/h. Per unit projected area and tube length, 0.06604 mol/cm³ of titanium is consumed, of which 0.02857 stays in the wall; each dissolved titanium takes six fluorides. Hence $s_b=0.2248$ and $s_m=0.1714$ mol/cm³, $r=0.763$, $K=128.1$ μm²/h, $\lambda=12.0$ μm, $v_c=6.06$ μm/h, $L_\infty=42.9$ μm and $T=27.5$ h.

### How the two problems are related

The quasi-steady rate equation is a limit of the full problem. Measure length in units of $\ell=K/v$, time in units of $\ell/v$ and concentration in units of $c_b$, with $X=x/\ell$, $\theta=vt/\ell$ and $C=c/c_b$. Equation (10) becomes

$$\frac{v}{\ell}\frac{\partial C}{\partial\theta}=\frac{D}{\ell^2}\frac{\partial^2C}{\partial X^2},
\qquad\text{or}\qquad
\varepsilon\,\frac{\partial C}{\partial\theta}=\frac{\partial^2C}{\partial X^2},$$

with

$$\varepsilon=\frac{v\ell}{D}=\frac KD=\frac{pc_b}{s_b}.$$

The base condition becomes $\partial C/\partial X=g/v$, because $s_bv\ell/(pDc_b)=1$. In the same way (12) becomes

$$\left.\frac{\partial C}{\partial X}\right|_{L^+}=p\left(\left.\frac{\partial C}{\partial X}\right|_{L^-}+r\right).$$

Neither contains $\varepsilon$. In the problem as written, the stored-to-used ratio multiplies only the time derivative. The sweeping term omitted from (12) would also be proportional to $\varepsilon$, so the omission affects the size of the transient correction but not the limit $\varepsilon\to0$. Setting $\varepsilon=0$ gives the straight profiles of the first derivation at every moment. In a stationary state the time derivative is zero, so $L_\infty$ does not depend on $\varepsilon$ at fixed $K$, $\lambda$ and $r$.

In the example $\varepsilon=3.56\times10^{-4}$. Equations (10) to (12) were solved numerically from a tube of 2 μm with the bulk concentration everywhere in the liquid. At the times $0.2T$, $0.5T$ and $T$ the length differed from the quasi-steady law by at most 0.0025 μm. With $c_b$ raised and $D$ lowered a hundredfold, which keeps $K$, $\lambda$ and $r$, the largest difference was 0.255 μm, a hundred times more, as expected of a correction proportional to $\varepsilon$. Both differences carry a grid error of about 6 percent; on a fine grid they are 0.0027 and 0.27 μm. At $15T$ both runs gave 42.906 μm.

The threshold was tested in the same way. At $v=0.9v_c$ the formula gives $\lambda(1+r)(1/0.9-1)=21.2\times0.111=2.35$ μm, and the computed length after 100 h was 2.35 μm. At $v=1.2v_c$ the tube of 2 μm disappeared.

### Changing the premises

The budget (13) is easily adapted when one of the premises is given up.

**Finite reaction rate at the base.** Let the base use fluoride at the rate $kc_0$ per unit projected area, where $c_0$ is the concentration there. Define $g_k=kc_b/s_b$, the rate at which tube would form with bulk concentration at the base. In the steady state $kc_0=s_bv$, so $c_0=c_bv/g_k$. This is a further expense in the budget. Multiplied by the same factor $pD/(s_bv)=K/(c_bv)$ it becomes a length $K/g_k$:

$$L_\infty=\frac Kv-\lambda(1+r)-\frac K{g_k}.$$

For an assumed $g_k=20$ μm/h the tube is shorter by $128.1/20=6.4$ μm. The time-dependent problem with this base condition settled at the length given by the formula, within the tolerance of 0.1 percent of $L_\infty$.

**Mouth dissolution proportional to concentration.** Let the mouth dissolve at $v_0c_m/c_b$ instead of at a constant rate, so that $v_0$ is the rate at bulk concentration. In the steady state the base forms tube at the same rate, and the pore flux gives

$$\frac{pDc_m}{L}=s_bv_0\frac{c_m}{c_b}.$$

The mouth concentration cancels:

$$L_\infty=\frac{pDc_b}{s_bv_0}=\frac{K}{v_0}.$$

The outer layer has no influence on the steady length, because it slows formation and dissolution by the same factor. It does slow both. The layer balance $D(c_b-c_m)/\delta=(s_b+s_m)v_0c_m/c_b$ can be divided by $Dc_b/\delta$. Since $(s_b+s_m)v_0\delta/(Dc_b)=\lambda(1+r)v_0/K=v_0/v_c$, this gives

$$1-\frac{c_m}{c_b}=\frac{v_0}{v_c}\frac{c_m}{c_b},\qquad\frac{c_m}{c_b}=\frac{1}{1+v_0/v_c}.$$

This is positive for every $v_0$, so there is no threshold either. With $v_0=2.0$ μm/h the time-dependent solution gave 64.1 μm, against 42.9 μm for constant $v$. Both the shortening by the layer and the critical rate, found under the premise of constant dissolution, are therefore absent when dissolution is proportional to concentration. The premise of constant dissolution is most doubtful near $v_c$, where $c_m$ tends to zero and the mouth would have to keep dissolving with almost no fluoride.

**Migration in the electric field.** Fluoride is charged, and the anode attracts it. If the bath holds no salt other than ammonium fluoride, this cannot be ignored. Let $z_i$ be the charge numbers, $\varphi$ the potential in units of $RT/F$, and $s$ a coordinate running inward from the edge of the layer. The flux of ion $i$ per unit area of liquid is

$$J_i=-D\left(\frac{dc_i}{ds}+z_ic_i\frac{d\varphi}{ds}\right),$$

with one $D$ assumed for all ions. The association of protons with fluoride to HF is neglected; if it were complete, and HF were used at the base like fluoride, the length of 64.5 μm found below would be about 60 μm. Multiply by $z_i$ and sum. Electroneutrality, $\sum z_ic_i=0$, removes the concentration gradients, and

$$\frac{d\varphi}{ds}=-\frac{\sum z_iJ_i}{D\sum z_i^2c_i}.\tag{14}$$

The fluxes follow from the reactions. Wall formation releases four protons per titanium, $\mathrm{Ti+2H_2O\to TiO_2+4H^++4e^-}$. Dissolution at the base amounts to $\mathrm{Ti+6F^-\to TiF_6^{2-}+4e^-}$. The mouth takes the protons back, $\mathrm{TiO_2+4H^++6F^-\to TiF_6^{2-}+2H_2O}$. Per titanium consumed, the layer thus carries six $\mathrm{F^-}$ inward and one $\mathrm{TiF_6^{2-}}$ outward, and $\sum z_iJ_i$ is $-6+2=-4$ in units of the titanium consumption. In the pore, base dissolution contributes $-4$ per titanium dissolved and the outgoing protons $-4$ per titanium kept in the wall, so the total is the same apart from the smaller area.

The sum is negative, so (14) makes the potential rise toward the base. For fluoride, $dc/ds=-J/D+c\,d\varphi/ds$: the field makes the fall in concentration less steep, and the budget lasts for a longer tube. Integrating these equations from the bulk to the point where fluoride is exhausted gives 64.5 μm instead of 42.9 μm. No relation found here links this value to the similar $K/v$. The gain depends on the assumption of equal diffusivities: if $\mathrm{TiF_6^{2-}}$ diffuses half as fast as fluoride, the length is only about 53 μm. If protons diffuse three times as fast as fluoride, it is about 60 μm, and about 50 μm with both changes. Excess inert salt enlarges the denominator of (14) and weakens the field. With 200 times as much inert salt as fluoride, a calculation device rather than a possible bath, the length is 43.0 μm, which confirms the diffusion result by a separate route.

Without inert salt the potential drop across layer and pore together is 16 mV at 298.15 K, negligible beside an applied voltage of roughly 60 V. The field there matters for the supply of ions, not for the voltage left to the oxide. The ohmic drop in the bath outside the layer is separate and is not included in this value.

### The example beside real nanotubes

Titania nanotubes tens of micrometres long, and longer ones, are grown in glycol-based fluoride baths at some tens of volts over hours to days. The model's length and its steady current density are of a plausible size. The current follows from four electrons per titanium: $4F\times0.06604$ mol/cm³ $\times\,2.0$ μm/h $=1.42$ mA/cm². The least certain input is $v$, and 2 μm/h may be high for a viscous bath with little water. The layer thickness is also uncertain, and 30 μm in glycol presumes a stirred bath. With the other inputs unchanged, (5) gives 29 μm at $\delta=50$ μm, 8 μm at 80 μm, and no tube beyond about 91 μm. In still liquid the depleted zone, of order $\sqrt{\pi Dt}$, exceeds that thickness within a minute, yet tubes are also grown without stirring. The model with constant $v$ and these inputs therefore does not describe an unstirred bath.

The premise most open to doubt is that walls are attacked at the mouth alone. In the steady state a piece of wall takes $L_\infty/v=21.5$ h to travel from base to mouth. A wall 20 nm thick, etched from both faces, survives this only if each face loses less than $10/21.5=0.47$ nm/h. That is some four thousand times slower than the assumed recession of the mouth. Uniform chemical attack on all surfaces cannot satisfy both numbers.

If each face instead loses 1 nm/h, a wall lasts 10.0 h, and the position of the mouth is set by thinning. A steady tube then has $L=g\times10.0$ h. Keeping $p$ fixed and still placing the fluoride uptake of the wall at the mouth, the budget is $g\,[L+\lambda(1+r)]=K$, or

$$L^2+21.2\,L=1281\quad(L\text{ in μm}),$$

with the solution $L\approx27$ μm. If the wall's uptake is instead spread evenly along the pore, the first term becomes $(1+r/2)L^2$ and the length about 24 μm. If, in addition, the open fraction rises linearly from $p$ at the base to one at the mouth as the wall thins, the length is about 29 μm. A finite length survives this change, but its value and its dependence on the layer do not.

These departures are comparable in size with the layer correction itself. Migration with equal diffusivities moves the length up by about 50 percent, dissolution proportional to concentration by about the same, and wall thinning moves it down by roughly 30 to 45 percent, each taken alone and relative to 42.9 μm. Where fluoride supply by diffusion alone limits formation at the base, better stirring lengthens the tubes if mouth dissolution is independent of concentration, and leaves the steady length unchanged if dissolution is proportional to it. With migration, no inert salt and equal diffusivities, thinning the layer from 30 to 15 μm lengthens the tubes in both cases: from 64.5 to 78 μm in the first, and only from 85 to 88 μm in the second. If ion transport through the oxide at the base sets the rate instead, neither statement applies.

### What each derivation assumes

Both derivations assume transport by diffusion, a layer of fixed thickness that moves with the mouth, complete consumption at the base, attack on the wall at the mouth alone, and a constant $v$. They differ in how they treat time.

The first assumes that the concentration profile is straight at every moment, which requires a small stored-to-used ratio. In return it yields an equation for $L(t)$. From this follow the time constant, the stability of the steady length and the fate of a tube when $v\ge v_c$.

The second needs no such assumption, since the storage term is zero in a stationary state. It shows that $L_\infty$ is the same however much fluoride the liquid holds, at fixed $K$, $\lambda$ and $r$, as long as flow of the liquid is neglected. For the larger value of $\varepsilon$ used above, the flow caused by the dissolving wall could shorten the tube by about 1 percent, and the water drawn into the base to form oxide could lengthen it by about 3 percent. The second derivation does not show that the state is reached. That rests on the first derivation for small $\varepsilon$, and on the numerical solution for the larger value $\varepsilon=3.56\times10^{-2}$. The second is also the easier to extend, because the stationary fluxes are known from stoichiometry before the transport law is chosen. This is what allowed migration to be included, where the resistances of layer and pore no longer simply add.

## Computed values

```
INPUTS (rough typical values)
pore area fraction p = 0.40
diffusivity D = 1.0e-06 cm^2/s
bulk fluoride c_b = 0.20 mol/L
outer layer delta = 30 um
mouth dissolution rate v = 2.0 um/h
metal thickness per tube length = 0.70
molar volumes: metal 10.6, oxide 21.0 cm^3/mol
DERIVED
titanium consumed per tube volume = 0.06604 mol/cm^3
titanium kept in wall = 0.02857 mol/cm^3
titanium dissolved at base = 0.03747 mol/cm^3
s_b = 0.2248 mol/cm^3
s_m = 0.1714 mol/cm^3
r = s_m/s_b = 0.763
K = 128.1 um^2/h
K' = 109.8 um^2/h
lambda = 12.0 um
length without outer layer K/v = 64.1 um
length with layer, no mouth uptake = 52.1 um
steady length L_inf = 42.9 um = 0.00429 cm
mouth concentration c_m/c_b = 0.670
critical dissolution rate v_c = 6.06 um/h
relaxation time T = 27.5 h
initial net growth rate = 7.15 um/h
L after 1 h = 5.4 um
L after 5 h = 16.4 um
L after 10 h = 23.5 um
L after 24 h = 33.1 um
L after 48 h = 39.3 um
L after 96 h = 42.3 um
time to 95 percent of L_inf = 61.9 h
metal consumed by then = 115 um
steady metal consumption = 1.40 um/h
steady current density = 1.42 mA/cm^2
TESTS BY MOVING-BOUNDARY DIFFUSION (start at 2 um)
stored-to-used ratio p*c_b/s_b = 3.56e-04
largest deviation from time law = 0.0025 um
same with storage 100 times larger = 0.255 um
late length: 42.906 um; large storage: 42.906 um
at 0.9 v_c: length 2.35 um; at 1.2 v_c: vanished = True
NEGLECTED EFFECTS
length with migration, no inert salt = 64.5 um
length with 200-fold inert salt = 43.0 um
potential drop in liquid = 16 mV at 298.15 K
applied voltage (rough input) = 60 V
intrinsic base rate (input) = 20 um/h
shortening K/g_k by base kinetics = 6.4 um
length if mouth rate is first order = 64.1 um
wall residence time L_inf/v = 21.5 h
side etch rate eating a 20 nm wall = 0.47 nm/h per face
wall life at 1 nm/h per face = 10.0 h
```
